# Why Amorphous Coordination Numbers Depend on the Distance Cutoff

Q: I have a simulated amorphous telluride and want its mean coordination number. I put the neighbour cutoff at 3.2 Å, near the first minimum of the pair distribution. Because it is a minimum, a small move of the cutoff should not matter. The coordination number is then a property of the structure alone, isn't it?

A: Let us write down what you are counting. Let $\rho$ be the number density of atoms and $g(r)$ the total pair distribution. Each atom is counted once, whatever its element, and $g\to1$ at large $r$ in a homogeneous sample. A spherical shell of radius $r$ and thickness $dr$ has volume $4\pi r^2dr$. Around an average atom it therefore holds $R(r)\,dr$ neighbours, with

$$R(r)=4\pi\rho r^2g(r).$$

Adding the shells out to the cutoff $c$ gives

$$n(c)=\int_0^c R(r)\,dr=4\pi\rho\int_0^c r^2g(r)\,dr .$$

The cutoff is part of the definition of $n$. What remains to be found is how strongly $n$ depends on it.

Q: My density is 0.03 atoms per Å$^3$, and $g$ is 0.8 at the cutoff. What does a move of 0.1 Å do?

A: Moving the upper limit outward by $dc$ adds one shell, so the derivative is the integrand at that limit:

$$\frac{dn}{dc}=R(c)=4\pi\rho c^2g(c).$$

Ångströms are the natural unit here. With your numbers,

$$\frac{dn}{dc}=4\pi(0.03)(3.2)^2(0.8)\ \text{Å}^{-1}=3.09\ \text{Å}^{-1},$$

or about 31 per nm. To first order, a shift of 0.1 Å changes $n$ by $3.09\times0.1=0.31$. A larger cutoff raises $n$ and a smaller one lowers it.

Q: But the slope of $g$ is zero at its minimum. Where did that go?

A: It enters one order later. For a shift $\delta$, Taylor expansion gives

$$n(c+\delta)-n(c)=R(c)\,\delta+\tfrac12R'(c)\,\delta^2+\dots$$

The product rule gives

$$R'(c)=4\pi\rho\left[2c\,g(c)+c^2g'(c)\right].$$

At a minimum $g'(c)=0$, which removes one part of the second-order term. The first-order term contains $g(c)$ itself and survives. For $n$ to be stationary at a nonzero cutoff, $g(c)$ must vanish.

Even the remaining second-order part is not zero, because the shell grows with radius. If $g$ stayed at 0.8 throughout the interval, the outward change would be

$$\Delta n_+=\frac{4\pi\rho g}{3}\left[(c+\delta)^3-c^3\right]
=4\pi\rho g\left(c^2\delta+c\delta^2+\frac{\delta^3}{3}\right).$$

This is 0.319 for $\delta=0.1$ Å. Moving inward reverses the sign of the middle term in the size of the change, which becomes 0.299. The first-order value, 0.309, lies between them.

Q: That is calculus on a smooth curve. Do atoms, counted one by one, behave the same way?

A: They can be counted in a model whose $g$ is known without a histogram. Take a cubic lattice with alternating short and long spacings along each axis. The short spacing is 2.80 Å. The density fixes the mean spacing at $\rho^{-1/3}$, so the long one is $2\rho^{-1/3}-2.80$ Å $=3.64$ Å. Now give every atom an independent Gaussian displacement with standard deviation $\sigma$ along each axis.

Consider two atoms whose lattice sites are a distance $D$ apart. The variances of their displacements add, so their relative displacement has variance $s^2=2\sigma^2$ along each axis. With $\mu$ the cosine of the angle between the actual separation and the lattice separation, the squared relative displacement is $r^2+D^2-2rD\mu$. The probability density of the distance $r$ is then

$$p_D(r)=\frac{2\pi r^2}{(2\pi s^2)^{3/2}}e^{-(r^2+D^2)/2s^2}\int_{-1}^{1}e^{rD\mu/s^2}d\mu .$$

The angular integral equals $(s^2/rD)\left(e^{rD/s^2}-e^{-rD/s^2}\right)$. Its prefactor combines with the one in front to give $r/(Ds\sqrt{2\pi})$, and the exponents complete two squares:

$$p_D(r)=\frac{r}{Ds\sqrt{2\pi}}\left[e^{-(r-D)^2/2s^2}-e^{-(r+D)^2/2s^2}\right].$$

All sites of this lattice are equivalent by reflection. Hence $R(r)$ is the sum of $p_D(r)$ over all lattice separations from one site, and $g=R/(4\pi\rho r^2)$. I chose $\sigma=0.2045$ Å to make $g(3.2\ \text{Å})=0.8$. That choice fixes the predicted slope, but the atoms are still counted independently.

Q: And what did the count give?

A: Thirty periodic boxes, with 240,000 atoms in all, gave these mean coordination numbers:

| Cutoff (Å) | Integral | Counted | Standard error |
|---|---:|---:|---:|
| 3.0 | 2.203 | 2.201 | 0.002 |
| 3.1 | 2.560 | 2.559 | 0.002 |
| 3.2 | 2.879 | 2.876 | 0.001 |
| 3.3 | 3.192 | 3.187 | 0.001 |

The counted number rises by 0.317 from 3.1 to 3.2 Å and by 0.311 from 3.2 to 3.3 Å. Both are close to the first-order prediction of 0.31.

One entry deserves a remark. At 3.3 Å the count is 0.0057 below the integral, about 4.4 standard errors. That standard error is itself estimated from only thirty boxes. The exact variance of the pair count gives 0.0015, which makes the deviation 3.8 standard errors. This is still unusually large for a chance fluctuation. The deviation is 0.2% of $n$, far too small to affect the conclusion.

Q: Your inward change is the larger one. With constant $g$ it was the smaller.

A: In this model $g$ is still falling at 3.2 Å, with $g'=-0.68$ Å$^{-1}$. The two parts of the bracket in $R'$ are

$$2cg=5.12\ \text{Å},\qquad c^2g'=-6.92\ \text{Å}.$$

The fall of $g$ outweighs the growth of the shell. Multiplying the sum by $4\pi\rho$ gives $R'=-0.68$ Å$^{-2}$, so the second-order term for 0.1 Å is $-0.003$ in either direction. It reduces an outward gain and enlarges an inward loss.

Half the total change from 3.1 to 3.3 Å contains no second-order term, since even powers of $\delta$ cancel in the difference. The integral gives $(3.192-2.560)/2=0.316$, against the first-order 0.309. The remaining 0.007 comes from third and higher odd orders.

Q: Then I should have used the true minimum of $g$, not 3.2 Å.

A: In the model that minimum is at 3.255 Å, where $g=0.781$. The slope of $n$ there is 3.12 Å$^{-1}$, slightly more than at 3.2 Å. The lower $g$ is offset by the larger shell. Moving to the minimum has not made the coordination number stationary.

Q: Is there any case in which my belief is right?

A: Yes, when the shells are separated by an empty gap. Keep the same lattice and density, but reduce $\sigma$ to 0.05 Å. The short neighbours then cluster near 2.80 Å and the long ones near 3.64 Å. The counted coordination is 3.000 at both 3.1 and 3.3 Å, and the integral changes by only $4\times10^{-5}$. Gaussian tails keep $g$ from being strictly zero, but the plateau is flat for any practical purpose. A well-ordered crystal can have such a gap. Whether it does depends on the spacing of its shells compared with the spread of the bond lengths, and on where the cutoff falls. For the independent oscillators used below (100 u, 10 meV), $\sigma=0.05$ Å corresponds to about 50 K. At 300 K they give $\sigma=0.105$ Å, and $n$ on the same lattice then changes by 0.10 between 3.1 and 3.3 Å. Independent oscillators overstate this. Neighbours in a solid move partly together, and a correlated Debye estimate with the same displacement per atom gives about 0.01. That is an order of magnitude only: simple spring models of the lattice give 0.002 to 0.03, depending on the force constants. Silicon, with shells at 2.35 and 3.84 Å, keeps an empty gap at room temperature. Crystalline GeTe has its longer bond near 3.15 Å, which lies inside the window from 3.1 to 3.3 Å. Zero-point motion alone spreads that bond by roughly 0.05 to 0.07 Å, so there is no gap at 3.2 Å even when the crystal is cold. In your structure $g=0.8$ at the cutoff, so there is no gap.

Q: Could I remove the problem with a soft cutoff, so that an atom near the boundary counts as a fraction?

A: Use the weight $f=1/[1+e^{(r-c)/w}]$ and define $n_w(c)=\int_0^\infty R(r)f\,dr$. Since $f$ depends on $r-c$, we have $\partial f/\partial c=-\partial f/\partial r$, and therefore

$$\frac{dn_w}{dc}=\int_0^\infty R(r)\,\frac{1}{4w\cosh^2[(r-c)/2w]}\,dr .$$

For $w\ll c$ the second factor is a narrow peak with unit area. The slope is thus a local average of $R$. With $w=0.05$ Å the model gives 3.25 Å$^{-1}$, slightly above the sharp-cutoff value, because 3.2 Å lies near a minimum of $R$. At 3.0 Å the average is slightly lower instead, 3.77 against 3.81 Å$^{-1}$. Where a gap exists, the tails of $f$ erode the plateau: on the $\sigma=0.05$ Å lattice the change from 3.1 to 3.3 Å grows from $4\times10^{-5}$ to 0.03. Softening removes the jumps as individual atoms cross the boundary, but the mean still depends on $c$.

Q: What about a separate cutoff for each pair of elements?

A: The same shell count applies. Around an atom of element A, the mean number of B atoms has slope $4\pi\rho_Bc^2g_{AB}(c)$, where $\rho_B$ is the number density of B. A separate cutoff helps where that particular $g_{AB}$ is close to zero. Where it is not, the dependence remains.

Q: A third of a neighbour still sounds small. Does it change how I would describe the structure?

A: It can. In the sampled boxes, these are the percentages of atoms with each number of neighbours, each good to about one point:

| Cutoff (Å) | Two or fewer | Three | Four | Five or more |
|---|---:|---:|---:|---:|
| 3.1 | 39 | 58 | 2 | 0 |
| 3.2 | 20 | 70 | 9 | 0 |
| 3.3 | 8 | 68 | 22 | 2 |

Between 3.2 and 3.3 Å, 27% of the atoms gain at least one neighbour although no atom has moved. The fourfold share more than doubles. These percentages belong to this model, whereas the formula for the slope of the mean needs only $\rho$ and $g(c)$.

Q: How close is this to a real phase-change material?

A: A density of 0.03 Å$^{-3}$ and a cutoff near 3.2 Å are rough typical values for amorphous GeTe and Ge–Sb–Te alloys. The value $g=0.8$ is the one you gave; another structure must supply its own. At the same density and cutoff, $g=0.4$ would halve the first-order change to 0.15. The displaced lattice is not a melt-quenched glass. Its Gaussian tails put 0.20 neighbours per atom below 2.4 Å, which is unrealistically close, so its $n$ should not be read as a prediction for a material. Real devices also break the assumption of fixed density and temperature. At fixed $g$, a 5% error in the density used in the formula changes $n$ by 0.14 and the 0.1 Å step by 0.015. A real change of density also moves $g$: scaling all lengths of the model to a 5% higher or lower density changes $n$ by $+0.16$ or $-0.17$.

For temperature, I treated the atoms as independent oscillators of mass 100 u and quantum 10 meV, both rough values, and took the original $\sigma$ to include vibration at 300 K. Heating to 400 K at fixed density and mean positions lowers $n$ by 0.009 and raises the slope to 3.24 Å$^{-1}$, about 5%. These figures depend on the vibration model. With correlated Debye motion for the added heat, $n$ changes by less than 0.001 and the slope rises by about 3%. Neither estimate includes structural relaxation.

Q: My simulation cell has only 216 atoms. Could noise hide the effect?

A: In 216-atom snapshots of the model, $n$ at 3.2 Å scatters by 0.05 (one standard deviation). The change from 3.2 to 3.3 Å scatters by 0.055, against a mean near 0.31. The cutoff effect is therefore visible in a single snapshot here. A glass with correlated displacements may scatter differently.

Q: Suppose one paper reports a coordination number with a 3.0 Å cutoff and I use 3.2 Å. Can I compare them?

A: Not until both are evaluated at the same cutoff. In the model that difference alone is worth 0.68 neighbours from the integral (0.67 counted). This exceeds twice 0.31 because 3.2 Å lies almost at the minimum of $R$, which rises on both sides, to 3.8 Å$^{-1}$ at 3.0 Å and 3.9 Å$^{-1}$ at 3.4 Å. If you want cutoff mismatch to contribute less than 0.1 to $n$, the first-order limit for your numbers is

$$|\delta|<\frac{0.1}{3.09\ \text{Å}^{-1}}=0.032\ \text{Å}.$$

This limit holds near 3.2 Å. Around 3.0 or 3.4 Å, where $R$ is larger, the model allows only about 0.026 Å. Report $c$, $\rho$ and $g(c)$ beside $n$, or plot $n(c)$ over the plausible range. A reader can then see whether there is a plateau. Even a plateau would establish a separation in distance, not a chemical bond; that needs information about the electrons. The numerical output below lists the main values used here.

Q: So 3.2 Å may be a sensible convention, but the number I get still belongs to that convention.

A: Yes, for a structure with $g(c)=0.8$. The atoms determine the whole curve $n(c)$, and your cutoff selects one point on it.

## Values computed for the example and the checks

```
Density: 0.030 per A^3 = 30 per nm^3
Cutoff: 3.2 A; g at cutoff: 0.8
Cutoff shift: 0.1 A
Slope dn/dc: 3.088 per A = 30.9 per nm
First-order change of n: 0.3088
Constant g, outward change: 0.3186
Constant g, inward change: 0.2993
Cutoff mismatch for 0.1 in n: 0.0324 A
Model short spacing: 2.800 A
Model long spacing: 3.637 A
Model sigma per component: 0.2045 A
Atoms sampled: 240000
c=3.0 A: n integral 2.2030, counted 2.2012, std. error 0.0022
c=3.1 A: n integral 2.5601, counted 2.5586, std. error 0.0016
c=3.2 A: n integral 2.8790, counted 2.8756, std. error 0.0013
c=3.3 A: n integral 3.1922, counted 3.1865, std. error 0.0013
Counted change 3.2 to 3.3 A: 0.3109
Counted change 3.1 to 3.2 A: 0.3170
Counted change 3.0 to 3.2 A: 0.6744
Half of counted change 3.1 to 3.3 A: 0.3139
c=3.1 A, % with <=2, 3, 4, >=5: 39.3, 58.3, 2.4, 0.0
c=3.2 A, % with <=2, 3, 4, >=5: 20.2, 70.5, 9.0, 0.4
c=3.3 A, % with <=2, 3, 4, >=5: 7.6, 68.2, 22.0, 2.2
Atoms relabelled, 3.2 to 3.3 A: 26.8 %
Minimum of g: r = 3.255 A, g = 0.7814
Slope dn/dc at that minimum: 3.121 per A
Model g' at 3.2 A: -0.676 per A
Model second derivative of n: -0.680 per A^2
Second-order term for 0.1 A: -0.0034
Ordered lattice sigma: 0.05 A
Ordered n at 3.1, 3.3 A (counted): 2.9998, 3.0000
Ordered change 3.1 to 3.3 A (integral): 3.9e-05
Smooth cutoff width w: 0.05 A
Smooth cutoff slope: 3.250 per A
Model neighbours below 2.4 A: 0.202
5% density error, change of n: 0.144
5% density error, change of 0.1 A step: 0.0154
216-atom snapshot scatter of n: 0.050
216-atom snapshot scatter of 0.1 A step: 0.055
Oscillator: 100 u, 10 meV
Thermal rms at 300 K: 0.1046 A
Thermal rms at 400 K: 0.1205 A
Heating 300 to 400 K, change of n: -0.0087
Slope dn/dc at 400 K: 3.237 per A
```
